Depolarisation of normal dipoles on a square adsorbate lattice

**What dimensions and symmetry fix**

Identical adsorbates occupy every site of an infinite square lattice of side L, so the areal density is n = 1/L². Each carries an electric dipole moment p along the surface normal. An isolated adsorbate has moment p0, and a normal field E changes it linearly:

p = p0 + αE, α = 4πε₀a.

The polarisability volume a has the dimension of length cubed. The adsorbates act on one another as point dipoles through vacuum.

If all moments are equal, translation symmetry gives every site the same field. That field is proportional to p/(4πε₀), and the only length available to it is L. Since a dipole field falls as the cube of distance,

E = −C p n^(3/2)/(4πε₀),

with C a pure number. Inserting this in the response law gives p = p0 − C a n^(3/2) p, hence

p = p0/(1 + C a n^(3/2)).

The argument leaves open the sign and value of C, and whether the moments really are equal. The first derivation below settles C and the second settles the equality.

The quantities p0 and a belong to the adsorbate alone on its substrate. They already include the effect of its own image charge, but not that of its neighbours' images, which are treated later.

**First derivation: the local field**

A dipole p at the origin, pointing along z, has the potential

φ = p z/[4πε₀(r² + z²)^(3/2)],

where r is the distance in the surface plane. Differentiation gives

E_z = −∂φ/∂z = (p/4πε₀)[3z²/(r² + z²)^(5/2) − 1/(r² + z²)^(3/2)].

At z = 0 this is −p/(4πε₀r³). Every neighbour therefore opposes the moment, and no contribution changes sign with direction. Summing over neighbours at r = L√(i² + j²) gives C = S, with

S = Σ′ (i² + j²)^(−3/2),

where the prime omits i = j = 0. The sum converges absolutely. The part outside a square of half-width h, in units of L, is close to an integral over eight equal wedges:

8 ∫₀^(π/4) dθ ∫_(h/cos θ)^∞ dr/r² = (8/h) ∫₀^(π/4) cos θ dθ = 4√2/h.

This slow decay makes a row-by-row evaluation worthwhile. For a row at distance y > 0 from the origin, use the Gaussian integral

(x² + y²)^(−3/2) = (2/√π) ∫₀^∞ √t e^(−t(x²+y²)) dt.

Poisson summation states that Σ_i f(i) = Σ_m F(2πm), where F(k) = ∫ f(x) cos(kx) dx. The transform of e^(−tx²) is √(π/t) e^(−k²/4t), so

F(k) = 2 ∫₀^∞ e^(−ty² − k²/4t) dt.

For k = 0 this equals 2/y². For k > 0, substitute t = (k/2y)e^v. Both exponents combine into −ky cosh v, and

F(k) = (k/y) ∫_(−∞)^∞ e^(−ky cosh v) e^v dv
= (2k/y) ∫₀^∞ e^(−ky cosh v) cosh v dv
= (2k/y) K₁(ky).

The odd part of e^v has dropped out, and the last integral defines the modified Bessel function K₁. Adding the terms m and −m gives

Σ_i (i² + y²)^(−3/2) = 2/y² + (8π/y) Σ_(m≥1) m K₁(2πmy).

The row through the origin contributes 2ζ(3), with ζ(3) = Σ 1/i³. The other rows come in pairs at y = j, and Σ 1/j² = π²/6. Therefore

S = 2ζ(3) + 2π²/3 + 16π Σ_(j,m≥1) (m/j) K₁(2πmj)
= 2.40411 + 6.57974 + 0.04977
= 9.03362.

The Bessel part is small because the variation of a row's field along the row fades exponentially with distance from it. The result is

p = p0/(1 + x), x = S a n^(3/2) = 9.03 a n^(3/2).

**Second derivation: the minimum of the energy**

Now let the moments p_i differ from site to site. Changing an isolated moment from p0 to p_i costs (p_i − p0)²/(2α). This is the right cost, because minimising it together with the field energy −p_iE returns p_i = p0 + αE. Two parallel dipoles side by side have energy +p_ip_j/(4πε₀r_ij³). The total is

U = Σ_i (p_i − p0)²/(2α) + ½ Σ_(i≠j) p_ip_j/(4πε₀r_ij³).

Take a large block of N sites, repeated periodically. Write p_i = P + δ_i, where P is the mean and Σδ_i = 0. Terms linear in δ_i vanish: each multiplies Σδ_i by a constant, because every site has the same surroundings. Expand the remainder in waves, δ_i = Σ_k δ_k e^(ik·i), where the vector i = (i, j) labels the site, and define

S(k) = Σ′ cos(k·i)/|i|³.

Using 1/(4πε₀) = a/α, the energy becomes

U/N = (1/2α){(P − p0)² + xP² + Σ_(k≠0) [1 + a n^(3/2) S(k)] |δ_k|²}.

The waves are independent of P and of one another. If every square bracket is positive, the minimum has all δ_k = 0, and

∂U/∂P = 0 gives P − p0 + xP = 0, so P = p0/(1 + x).

This is the earlier result, with equal moments now derived. The brackets also say when it fails, for which the lowest value of S(k) is needed.

The Gaussian integral turns S(k) into

S(k) = (2/√π) ∫₀^∞ √t [θ(k_x,t) θ(k_y,t) − 1] dt, θ(k,t) = Σ_i e^(−ti²) cos(ki).

The −1 removes the origin. By Poisson summation,

θ(k,t) = √(π/t) Σ_m e^(−(k+2πm)²/4t) > 0.

To show that θ falls from k = 0 to k = π, let w = ∂θ/∂k. From its definition θ obeys the diffusion equation ∂θ/∂t = ∂²θ/∂k², and so does w. By symmetry w = 0 at k = 0 and k = π. In the Poisson form, positive contributions to w on this interval come from m ≤ −1, whose Gaussians are centred at least π away. They vanish uniformly as t → 0. A solution of the diffusion equation takes its largest value initially or on the boundary, so w ≤ 0 at all later t. Hence θ is smallest at k = π. Both factors are positive, so S(k) is smallest at (π,π), the pattern of alternating signs.

Sites with i + j even form a square lattice of side √2, with sum S/2^(3/2). The odd sites supply the rest, with opposite sign:

S(π,π) = 2S/2^(3/2) − S = −S(1 − 1/√2) = −2.646.

The uniform state is therefore the minimum, with respect to normal moments, if

a n^(3/2) < 1/2.646 = 0.378.

At this limit x = 1/(1 − 1/√2) = 2 + √2. The divisor can thus approach 3 + √2, about 4.4, but cannot pass it while the uniform state is stable. Beyond the limit, linear response has no lowest energy and nonlinear terms must decide the state.

**Effect on the electron affinity**

Averaged over the surface, the lattice is a double layer with charges ±σ at separation s, where σs = np. The field between the charges is σ/ε₀, so the potential step is np/ε₀. If p points outward, the potential is higher outside, an electron there has lower energy, and the affinity falls by

D = e n p/ε₀ = (e p0/ε₀) n/(1 + S a n^(3/2)).

For x ≪ 1 the moments are nearly independent and D ≈ (e n p0/ε₀)(1 − x). At higher density the growth of n competes with the loss of p. Setting the derivative of D to zero gives

1 + x − (3/2)x = 0, so x = 2,

where each moment has fallen to p0/3. This maximum lies inside the limit x < 2 + √2 for normal moments.

In-plane polarisation can intervene first. It does not couple linearly to the uniform normal state, because normal dipoles produce no in-plane field in their own plane. In-plane dipoles can, however, attract head to tail. For an isotropic polarisability, their stiffness is 1 − a n^(3/2)Λ, where Λ is the largest eigenvalue over k of the matrix

Σ′ (3r_ur_v/r² − δ_uv) cos(k·r)/r³, u,v = x,y,

with r in units of L. A numerical scan on a 25 × 25 grid of wavevectors, with 121 × 121 sites, gives Λ ≈ 5.10. The condition is then a n^(3/2) < 0.196, whereas x = 2 needs 0.221. Within this model, a layer whose in-plane polarisability equals a becomes unstable before D reaches its maximum. The margin is narrow. For an in-plane polarisability volume a_∥, stability at x = 2 requires a_∥/a < S/(2Λ) = 0.89, so a modest anisotropy reverses the order.

**Example: caesium on GaAs(001)**

Caesium on p-type GaAs epitaxial layers is used to lower the electron affinity of photocathodes. As an idealisation, let caesium fill half the cells of the unreconstructed square surface in an ordered pattern, giving L = 0.565 nm. Rough inputs are p0 = 0.12 e nm (5.8 D) and a = 0.020 nm³. Then

n = 1/0.565² = 3.133 nm⁻² (3.13 × 10¹⁴ cm⁻²),

a n^(3/2) = 0.1109,

1 + x = 1 + 9.034 × 0.1109 = 2.00,

p = 0.12/2.00 = 0.060 e nm (2.9 D).

With e/ε₀ = 18.10 V nm, the affinity drop would be 18.10 × 3.133 × 0.12 = 6.80 eV without depolarisation. With it, the drop is 3.40 eV. The opposing field follows from p0 − p = 4πε₀a|E|:

|E| = (18.10/4π)(0.060/0.020) = 4.3 V/nm = 43 MV/cm.

For these p0 and a, the formula's largest drop is 3.60 eV, at n = 4.97 nm⁻². The in-plane limit is lower, at 4.58 nm⁻², if the in-plane polarisability equals a and images are ignored. In the example the smallest in-plane stiffness is still positive, 1 − 5.10 × 0.1109 ≈ 0.43.

A finite island has a weaker opposing field, by the tail found above. Solving the linear equations for all moments of a 101 × 101 island gives p/p0 = 0.5026 at its centre, and 0.5011 for a 201 × 201 island. Extrapolation linear in 1/h gives 0.4996, the infinite-lattice value. The smaller island, 57 nm wide, thus exceeds that value by 0.6% at its centre.

**Images and disorder**

Let a charge q stand at height d above a dielectric of relative permittivity ε. Outside, the potential is that of q and an image −βq at depth d. Inside, it is that of a charge (1 − β)q at the original position. The potential is then continuous at the boundary. Continuity of the normal displacement requires

1 + β = ε(1 − β), so β = (ε − 1)/(ε + 1).

The two charges of an upward dipole are reflected in reverse order and with reversed sign, so its image is an upward dipole βp. An adsorbate's own image field is proportional to its own p and merely rescales p0 and a. The neighbours' images lie 2d lower, and by the dipole field formula they add to S

ΔS = β Σ′ (1/R³ − 3h²/R⁵), h = 2d/L, R² = i² + j² + h².

(Here h is a height.) The potential step stays np/ε₀: the outer side contributes (1 + β)/2 of it and the inner side (1 − β)/2.

With the rough values d = 0.20 nm and ε = 12.9, β = 0.856 and the sum is ΔS = 2.82. The divisor rises to 1 + 11.85 × 0.1109 = 2.31 and the drop becomes 2.94 eV, 14% below 3.40 eV. This holds p0 and a fixed and treats the substrate as a bulk dielectric up to a sharp boundary.

The adsorbate's own image also makes its response anisotropic. The image of an in-plane dipole is reversed, and its field at the dipole is βp/[4πε₀(2d)³] along p, half the value for a normal dipole. An adsorbate isotropic in free space then has 1/a_∥ = 1/a + β/(2d)³ = 50 + 13.4 nm⁻³, so a_∥/a = 0.79. This lies below 0.89, and moves the in-plane limit of the example from 4.58 to about 5.4 nm⁻², beyond the density 4.97 nm⁻² of the formula's largest drop.

Disorder has a similar effect. Let each site of the finer lattice, of side L/√2, be occupied at random with probability ½, so that the mean density is unchanged. The mean neighbour sum is

½ S (√2/L)³ = √2 S n^(3/2).

If every moment felt this mean, p/p0 would be 1/(1 + √2 × 1.002) = 0.414. Solving the linear equations for one random arrangement on 201 × 201 sites, and averaging over the central 101 × 101, gives 0.434 and a drop of 2.95 eV, 13% below the ordered lattice. These figures are uncertain by one or two per cent, because the open edges weaken the opposing field and the occupied fraction of one sample is only close to ½. The model also gives 15/16 of the adsorbates a neighbour at L/√2 = 0.40 nm, well inside the 0.53 nm spacing of caesium metal. If such pairs are excluded, half filling forces the ordered pattern, so the figure describes uncorrelated filling and not a real caesium layer.

That the mean moment exceeds the estimate from the mean neighbour sum has a general reason, which fixes the sign of the excess but not its size. Write the equations for the occupied sites as Am = 1, where m_i = p_i/p0 and 1 is the vector of ones. For a positive definite A, the Cauchy–Schwarz inequality gives

(1ᵀA⁻¹1)(1ᵀA1) ≥ (1ᵀ1)².

The mean moment is therefore at least the value computed from the mean neighbour sum. Here A is positive definite. Since a/(L/√2)³ = 0.314 lies below 0.378, the energy of the filled finer lattice is a positive quadratic form, and emptying sites only sets some of its variables to zero.

This covers normal moments alone. For in-plane moments, four occupied neighbouring sites in a row already give the head-to-tail matrix an eigenvalue of 3.48, and 3.48 × 0.314 = 1.09 exceeds 1. With isotropic a the random layer would therefore be unstable in the plane, so the estimate assumes adsorbates that polarise much less easily in the plane than along the normal. An infinite random layer contains filled patches of any size, for which the eigenvalue approaches Λ ≈ 5.10. The in-plane polarisability must therefore be below 1/(5.10 × 0.314), or about 0.62, of the normal one.

**How far the model serves the real surface**

The affinity of clean GaAs is roughly 4 eV, so a drop of about 3 eV has a realistic size. The agreement is not a prediction, since p0 and a are rough inputs. The real (001) surface reconstructs, caesium need not order on it, and photocathodes are commonly treated with oxygen as well. Neighbour images and uncorrelated random filling, taken separately, each lower the result by roughly 0.5 eV; the second figure rests on pairs 0.40 nm apart. At a spacing of 0.565 nm, close to that in caesium metal, orbitals of neighbouring atoms also overlap. The layer may then become metallic, which fixed point polarisabilities cannot describe.

Other corrections for the same inputs are smaller or less certain:

- Replacing each point dipole by charges 0.20 nm apart, and averaging the neighbours' field over that length, replaces 1/r³ by (2/s²)[1/r − 1/√(r² + s²)], with r and s in units of L. The lattice sum falls to 8.60 and the drop rises to 3.48 eV.
- Independent in-plane vibration at 300 K, treated as harmonic about the minima of a sinusoidal potential with a 0.3 eV barrier between sites L/√2 apart, has a root-mean-square displacement of 0.026 nm per axis. Averaging over it raises S by 1.1%.
- Nonlinear response may enter at the order of (0.060/0.20)² = 9%, the squared ratio of the induced displacement of one electron charge to the charge separation. This is a scale, not a calculated correction.
- For 10¹⁹ acceptors per cm³ and 0.5 V of band bending, the depletion field √(2eNV/εε₀) is 1.2 MV/cm inside the semiconductor. If the compensating surface charge lay outside the adsorbates, they would feel ε times this, about 15 MV/cm, a third of the opposing field from the neighbours and in the same direction. The moment would fall by a further 4πε₀a|E|/(1 + x) ≈ 0.011 e nm and D by about 0.6 eV. If it lay beneath them, they would feel none.

Band bending also changes the work function, but it is not part of the affinity change D.

**What each derivation assumes**

Both derivations assume a filled periodic lattice, point dipoles, vacuum interactions and linear response. They share the lattice sum S.

The local-field derivation assumes in addition that all moments are equal. In return it needs no energy function. It also extends directly to nonlinear response: replace p0 + αE by a measured or computed p(E), and solve with E = −S p n^(3/2)/(4πε₀). It finds a self-consistent state but cannot say whether that state is stable.

The energy derivation requires the response to follow from an energy, but leaves each normal moment free. It shows that the uniform state is the unique minimum for a n^(3/2) < 0.378. This covers normal moments alone; an adsorbate that also polarises in the plane must satisfy the separate in-plane condition.
